# Why electron-affinity differences miss heterojunction offsets: the interface dipole: verification in Python

```python
"""Anderson's rule with an interface-dipole correction.

Result under test, for A on the left and B on the right:
    Ec(B)-Ec(A) = chi_A - chi_B + D
    Ev(B)-Ev(A) = I_A - I_B + D
    D = -(e/eps0) * integral z * delta_rho(z) dz
chi: electron affinity, I: ionization energy, both of free surfaces.
delta_rho: charge density of the joined pair minus that of the two
separate bodies. Energies are in eV and lengths in nm unless stated.

Microscopic test: chains of atomic planes with alternating hopping, one
electron per plane and lateral cell, and self-consistent electrostatics
of charged planes. The second part sizes a rough GaAs/Ge (110) junction.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.integrate import cumulative_trapezoid, quad
from scipy.optimize import brentq

e, eps0, hbar = const.e, const.epsilon_0, const.hbar
e_over_eps0 = e / eps0 * 1e9          # V nm

# ---------- microscopic chain model ----------
cells = 60
planes = 2 * cells
spacing = 0.25
cell_area = 2.0
strong = 2.0
weak_A, weak_B = 1.2, 1.3
centre_A, centre_B = -4.5, -5.1
contact_hopping = 1.2
field_per_charge = e_over_eps0 / cell_area   # V/nm per elementary charge


def slab_bonds(weak):
    bonds = np.full(planes - 1, -strong)
    bonds[1::2] = -weak
    return bonds


def solve(onsite, bonds):
    """Self-consistent levels, plane charges and electron potential."""
    n = len(onsite)
    z = spacing * np.arange(n)
    kernel = 0.5 * field_per_charge * np.abs(z[:, None] - z[None, :])
    charge = np.zeros(n)
    for _ in range(600):
        potential = kernel @ charge
        levels, states = eigh_tridiagonal(onsite + potential, bonds)
        new = 1.0 - 2.0 * np.sum(states[:, :n // 2] ** 2, axis=1)
        if np.max(np.abs(new - charge)) < 1e-9:
            return levels, states, new, potential
        charge = charge + 0.4 * (new - charge)
    raise AssertionError("self-consistency not reached")


def study(surface_A, surface_B, hopping):
    """Surface values shift the site energy of the free end planes."""
    on_A = np.full(planes, centre_A)
    on_B = np.full(planes, centre_B)
    free_A, free_B = on_A.copy(), on_B.copy()
    free_A[[0, -1]] += surface_A
    free_B[[0, -1]] += surface_B
    bonds_A, bonds_B = slab_bonds(weak_A), slab_bonds(weak_B)
    lev_A, _, q_A, _ = solve(free_A, bonds_A)
    lev_B, _, q_B, _ = solve(free_B, bonds_B)

    # Only the outer ends remain free surfaces after joining.
    on_A[0] += surface_A
    on_B[-1] += surface_B
    onsite = np.concatenate([on_A, on_B])
    bonds = np.concatenate([bonds_A, [-hopping], bonds_B])
    lev, states, q, potential = solve(onsite, bonds)
    change = q - np.concatenate([q_A, q_B])
    z = spacing * np.arange(2 * planes)
    D = -field_per_charge * np.dot(z, change)

    local = onsite + potential
    in_A = eigh_tridiagonal(local[:planes], bonds_A, eigvals_only=True)
    in_B = eigh_tridiagonal(local[planes:], bonds_B, eigvals_only=True)
    half = planes // 2
    return dict(
        chi_A=-lev_A[half], chi_B=-lev_B[half],
        I_A=-lev_A[half - 1], I_B=-lev_B[half - 1], D=D,
        dEc=in_B[half] - in_A[half],
        dEv=in_B[half - 1] - in_A[half - 1],
        gap=lev[planes] - lev[planes - 1],
        homo_in_A=np.sum(states[:planes, planes - 1] ** 2),
        lumo_in_B=np.sum(states[planes:, planes] ** 2),
        moved=-np.sum(change[planes:]), net=np.sum(change))


cut = study(0.0, 0.0, 0.0)
plain = study(0.0, 0.0, contact_hopping)
treated = study(-1.0, 1.0, contact_hopping)

# Without the interface bond there is no dipole and Anderson's rule holds.
assert abs(cut["D"]) < 1e-5
assert abs(cut["gap"] - (cut["I_A"] - cut["chi_B"])) < 1e-5

# 2 meV allows for different confinement energies in finite slabs.
for case in (plain, treated):
    assert abs(case["net"]) < 1e-7
    anderson_c = case["chi_A"] - case["chi_B"]
    anderson_v = case["I_A"] - case["I_B"]
    assert abs(case["dEc"] - anderson_c - case["D"]) < 2e-3
    assert abs(case["dEv"] - anderson_v - case["D"]) < 2e-3
    joined_gap = case["I_A"] - case["chi_B"] + case["D"]
    assert abs(case["gap"] - joined_gap) < 2e-3
    assert case["homo_in_A"] > 0.9 and case["lumo_in_B"] > 0.9
    assert abs(case["D"]) > 0.1

# Free-surface changes alter affinities, not the junction itself.
assert abs(plain["dEc"] - treated["dEc"]) < 1e-3
assert abs(plain["chi_A"] - treated["chi_A"]) > 0.1
assert plain["D"] > 0 > treated["D"] and plain["moved"] > 0

# ---------- rough GaAs (A) / Ge (B) example ----------
chi_GaAs, chi_Ge = 4.1, 4.0
gap_GaAs, gap_Ge = 1.4, 0.7
valence_offset = 0.5
affinity_error = 0.1
lattice = 0.565
temperature = 300.0
kT = const.k * temperature / e
rule_c = chi_GaAs - chi_Ge
rule_v = chi_GaAs + gap_GaAs - chi_Ge - gap_Ge
D_real = valence_offset - rule_v
conduction_offset = rule_c + D_real
dipole = -D_real / e_over_eps0               # e/nm
plane_gap = lattice / (2 * np.sqrt(2))
area_110 = lattice ** 2 / np.sqrt(2)
sheet = dipole / plane_gap                  # e/nm^2
charge_cell = sheet * area_110

# Integrate Poisson's equation twice for an unequal smeared double layer.
z = np.linspace(-2, 2, 20001)


def gaussian(centre, width):
    norm = width * np.sqrt(2 * np.pi)
    return np.exp(-0.5 * ((z - centre) / width) ** 2) / norm


rho = sheet * (gaussian(plane_gap / 2, 0.08) - gaussian(-plane_gap / 2, 0.05))
field = e_over_eps0 * cumulative_trapezoid(rho, z, initial=0)
phi = -cumulative_trapezoid(field, z, initial=0)
D_poisson = -(phi[-1] - phi[0])
assert abs(D_poisson - D_real) < 1e-5

# ---------- size of neglected effects ----------
doping_cm3 = 1e17
doping = doping_cm3 * 1e6
bending = 0.5
eps_GaAs, eps_Ge = 13.0, 16.0
mass_ratio = 0.067
mass = mass_ratio * const.m_e
permittivity = eps_GaAs * eps0
width = np.sqrt(2 * permittivity * bending / (e * doping))
max_field = np.sqrt(2 * e * doping * bending / permittivity)
depth = np.linspace(0, width, 2001)
space_field = cumulative_trapezoid(
    np.full_like(depth, e * doping / permittivity), depth, initial=0)
space_drop = np.trapezoid(space_field, depth) if hasattr(np, "trapezoid") \
    else np.trapz(space_field, depth)
assert abs(space_drop - bending) < 1e-6
assert abs(space_field[-1] / max_field - 1) < 1e-9
probe_depth = 2.0
drop_dipole = max_field * plane_gap * 1e-9 * 1e3
drop_probe = max_field * probe_depth * 1e-9 * 1e3

# WKB exponent at the foot of the parabolic depletion barrier.
wkb = 2 * width / hbar * quad(
    lambda x: np.sqrt(2 * mass * e * bending * (1 - x) ** 2), 0, 1)[0]
tunnel_energy = bending / wkb
E00 = hbar / 2 * np.sqrt(doping / (mass * permittivity))
assert abs(tunnel_energy / E00 - 1) < 1e-7

# Fermi-level error made by Boltzmann statistics in the doped GaAs.
Nc = 2 * (mass * const.k * temperature / (2 * np.pi * hbar ** 2)) ** 1.5
ratio = doping / Nc


def filling(eta):
    # Energy = x^2 removes the square-root endpoint.
    return 4 / np.sqrt(np.pi) * quad(
        lambda x: x * x / (np.exp(x * x - eta) + 1), 0, 8)[0]


eta = brentq(lambda x: filling(x) - ratio, -10, 5)
degeneracy_shift = kT * (eta - np.log(ratio)) * 1e3

mismatch, deformation = 1e-3, 10.0
strain_shift = mismatch * deformation * 1e3
gap_slope, heating = 0.4, 100.0
gap_change = gap_slope * heating
eps_mean = (eps_GaAs + eps_Ge) / 2
polar_sheet = 0.5 / (lattice ** 2 / 2)       # e/nm^2
polar_field = polar_sheet * e_over_eps0 / eps_mean * 10   # MV/cm
polar_shift = polar_sheet * e_over_eps0 / eps_mean * lattice / 4


def show(label, value, unit, digits=3):
    print(f"{label}: {value:.{digits}f} {unit}")


print(f"Chain: {planes} planes per slab, spacing {spacing} nm")
print(f"Lateral cell area: {cell_area} nm^2")
print(f"Strong hopping: {strong} eV; weak A, B: {weak_A}, {weak_B} eV")
print(f"Band centres A, B: {centre_A}, {centre_B} eV")
print(f"Interface hopping: {contact_hopping} eV")
show("Cut bond: D", abs(cut["D"]), "eV (magnitude)", 6)
show("Cut bond: joined gap", cut["gap"], "eV")
for name, case in (("Plain", plain), ("Treated", treated)):
    print(f"{name} chi A, B: {case['chi_A']:.3f}, {case['chi_B']:.3f} eV")
    print(f"{name} I A, B: {case['I_A']:.3f}, {case['I_B']:.3f} eV")
    show(f"{name} Anderson dEc", case["chi_A"] - case["chi_B"], "eV")
    show(f"{name} D from charge", case["D"], "eV")
    show(f"{name} direct dEc", case["dEc"], "eV")
    show(f"{name} direct dEv", case["dEv"], "eV")
    show(f"{name} joined gap", case["gap"], "eV")
print("Treated end-plane shifts A, B: -1.0, +1.0 eV")
show("Plain: electrons moved to B", plain["moved"], "per lateral cell", 4)
print(f"Rough chi GaAs, Ge: {chi_GaAs}, {chi_Ge} eV")
print(f"Rough gaps GaAs, Ge: {gap_GaAs}, {gap_Ge} eV")
show("Rough valence offset, Ge minus GaAs", valence_offset, "eV", 1)
print(f"Anderson dEc, dEv: {rule_c:.1f}, {rule_v:.1f} eV")
show("Inferred D", D_real, "eV", 1)
show("D by double integration", D_poisson, "eV", 4)
print(f"D range, affinity errors {affinity_error} eV each: "
      f"{D_real - 2 * affinity_error:.1f} to "
      f"{D_real + 2 * affinity_error:.1f} eV")
show("Conduction offset, Ge minus GaAs", conduction_offset, "eV", 1)
show("Dipole per area", dipole, "e/nm", 4)
print(f"Lattice constant, (110) spacing: {lattice}, {plane_gap:.3f} nm")
show("(110) cell area", area_110, "nm^2")
show("Equivalent charge per (110) cell", charge_cell, "e", 4)
print(f"Temperature, kT: {temperature:.0f} K, {kT * 1e3:.2f} meV")
print(f"Hole Boltzmann factor error: {np.exp(-D_real / kT):.2e} (no unit)")
print(f"Doping, bending: {doping_cm3:.0e} cm^-3, {bending} V")
print(f"Permittivity GaAs, Ge: {eps_GaAs}, {eps_Ge} (relative)")
print(f"Depletion width, field: {width * 1e9:.1f} nm, "
      f"{max_field * 1e-8:.3f} MV/cm")
print(f"Drop over dipole; {probe_depth} nm probe: "
      f"{drop_dipole:.1f}; {drop_probe:.1f} meV")
print(f"GaAs mass, tunnelling energy: {mass_ratio} m_e, "
      f"{tunnel_energy * 1e3:.2f} meV")
show("Degeneracy shift", degeneracy_shift, "meV", 2)
print(f"Strain {mismatch * 100:.1f}% at {deformation:.0f} eV: "
      f"{strain_shift:.0f} meV")
print(f"Gap change at {gap_slope} meV/K over {heating:.0f} K: "
      f"{gap_change:.0f} meV")
show("Abrupt polar (001) field, mean permittivity", polar_field, "MV/cm", 0)
show("Polar charge moved one plane: shift", polar_shift, "eV", 2)
print("all assertions hold")
```

Printed output:

```
Chain: 120 planes per slab, spacing 0.25 nm
Lateral cell area: 2.0 nm^2
Strong hopping: 2.0 eV; weak A, B: 1.2, 1.3 eV
Band centres A, B: -4.5, -5.1 eV
Interface hopping: 1.2 eV
Cut bond: D: 0.000000 eV (magnitude)
Cut bond: joined gap: 0.908 eV
Plain chi A, B: 3.696, 4.395 eV
Plain I A, B: 5.304, 5.805 eV
Plain Anderson dEc: -0.699 eV
Plain D from charge: 0.225 eV
Plain direct dEc: -0.474 eV
Plain direct dEv: -0.276 eV
Plain joined gap: 1.133 eV
Treated chi A, B: 4.199, 3.868 eV
Treated I A, B: 5.806, 5.277 eV
Treated Anderson dEc: 0.330 eV
Treated D from charge: -0.804 eV
Treated direct dEc: -0.474 eV
Treated direct dEv: -0.276 eV
Treated joined gap: 1.133 eV
Treated end-plane shifts A, B: -1.0, +1.0 eV
Plain: electrons moved to B: 0.0327 per lateral cell
Rough chi GaAs, Ge: 4.1, 4.0 eV
Rough gaps GaAs, Ge: 1.4, 0.7 eV
Rough valence offset, Ge minus GaAs: 0.5 eV
Anderson dEc, dEv: 0.1, 0.8 eV
Inferred D: -0.3 eV
D by double integration: -0.3000 eV
D range, affinity errors 0.1 eV each: -0.5 to -0.1 eV
Conduction offset, Ge minus GaAs: -0.2 eV
Dipole per area: 0.0166 e/nm
Lattice constant, (110) spacing: 0.565, 0.200 nm
(110) cell area: 0.226 nm^2
Equivalent charge per (110) cell: 0.0187 e
Temperature, kT: 300 K, 25.85 meV
Hole Boltzmann factor error: 1.10e+05 (no unit)
Doping, bending: 1e+17 cm^-3, 0.5 V
Permittivity GaAs, Ge: 13.0, 16.0 (relative)
Depletion width, field: 84.8 nm, 0.118 MV/cm
Drop over dipole; 2.0 nm probe: 2.4; 23.6 meV
GaAs mass, tunnelling energy: 0.067 m_e, 6.29 meV
Degeneracy shift: 2.09 meV
Strain 0.1% at 10 eV: 10 meV
Gap change at 0.4 meV/K over 100 K: 40 meV
Abrupt polar (001) field, mean permittivity: 39 MV/cm
Polar charge moved one plane: shift: 0.55 eV
all assertions hold
```
